\section*{Canonical temperature fluctuations of a small metal island at 100 mK}

\section*{Question}

I am stuck on an exercise about a metal island of volume $V=10^{-20}\,\mathrm{m^3}$ with ``heat coefficient'' $\gamma=100\,\mathrm{J/(m^3K^2)}$. It sits in a bath at $100\,\mathrm{mK}$, and I am asked for the size of its canonical temperature fluctuations.

Three things confuse me. First, the canonical ensemble has a fixed temperature, so what is fluctuating? Second, the island exchanges heat with the bath through some thermal conductance $G$, which the exercise does not give. Surely a weakly coupled island fluctuates less? Third, if I attached a thermometer with a bandwidth of $10\,\mathrm{kHz}$, would it show the calculated number?

\section*{Answer}

The bath temperature $T_0$ is fixed. The energy $E$ of the island fluctuates, and the ``temperature fluctuation'' is that energy fluctuation expressed in kelvin. Its total variance needs the heat capacity but not $G$. The conductance decides how fast the fluctuations are, and therefore how much of them your thermometer sees. I use SI units and the following assumptions: weak coupling to the bath, a flat density of electron states near the Fermi level, and $kT_0$ far above the level spacing.

\subsection*{Heat capacity and the meaning of the fluctuating temperature}

The units of $\gamma$ show that it is not itself a heat capacity per volume: it must be multiplied by a temperature. To see where it comes from, let $\nu$ be the density of states per energy and volume, both spins included, and measure single-electron energies $\varepsilon$ from the Fermi level. An electron above that level costs $\varepsilon$ and is present with probability $f(\varepsilon)=1/(e^{\varepsilon/kT}+1)$. A hole at depth $\varepsilon$ costs the same and has probability $1-f(-\varepsilon)=f(\varepsilon)$. Electrons and holes therefore contribute equally, and this symmetry also keeps the chemical potential fixed:
\begin{equation}
U(T)=2\nu V\int_0^\infty \varepsilon f\,d\varepsilon
=2\nu V(kT)^2\int_0^\infty\frac{x\,dx}{e^x+1}.
\end{equation}
Expanding $1/(e^x+1)=\sum_{n\ge1}(-1)^{n+1}e^{-nx}$ and integrating term by term gives $\sum_n(-1)^{n+1}/n^2=\pi^2/12$. Hence
\begin{equation}
U=\tfrac12\gamma VT^2,\qquad \gamma=\frac{\pi^2k^2\nu}{3},\qquad C=\frac{dU}{dT}=\gamma VT .
\end{equation}

Now define an effective electron temperature $T_e$ for each value of the energy by
\begin{equation}
E=\tfrac12\gamma VT_e^2 .
\label{te}
\end{equation}
This is the temperature at which the mean energy would equal the energy the island has at that moment. It fluctuates because $E$ does. For a thermometer to read it, the electrons must also equilibrate among themselves faster than they exchange energy with the bath.

\subsection*{The variance}

With $\beta=1/(kT)$ and $Z=\sum_i e^{-\beta E_i}$, the first derivative gives $\langle E\rangle=-\partial_\beta\ln Z$. The second gives
\begin{equation}
\partial_\beta^2\ln Z=\frac{1}{Z}\sum_iE_i^2e^{-\beta E_i}-\Big(\frac1Z\sum_iE_ie^{-\beta E_i}\Big)^2=\mathrm{Var}\,E .
\end{equation}
Therefore $\mathrm{Var}\,E=-\partial_\beta\langle E\rangle$. Since $d\beta=-dT/(kT^2)$,
\begin{equation}
\mathrm{Var}\,E=kT_0^2\,C .
\label{vare}
\end{equation}

To convert to temperature, put $T_e=T_0+\delta T$ in Eq.~\eqref{te}:
\begin{equation}
\delta E=\gamma VT_0\,\delta T+\tfrac12\gamma V\,\delta T^2
=C\,\delta T\Big(1+\frac{\delta T}{2T_0}\Big).
\end{equation}
When $\delta T\ll T_0$ the bracket is close to one, so $\mathrm{Var}\,T_e=\mathrm{Var}\,E/C^2$ and
\begin{equation}
\boxed{\;\sigma_T=\sqrt{\frac{kT_0^2}{C}}=\sqrt{\frac{kT_0}{\gamma V}}\;}
\label{main}
\end{equation}

For your island,
\begin{align}
C&=100\times10^{-20}\times0.1=1.0\times10^{-19}\,\mathrm{J/K},\\
\sigma_T^2&=\frac{1.381\times10^{-23}\times(0.1)^2}{1.0\times10^{-19}}
=1.381\times10^{-6}\,\mathrm{K^2},\\
\sigma_T&=1.175\,\mathrm{mK}\approx1.2\,\mathrm{mK}.
\end{align}
This is $1.2\%$ of $T_0$, so the neglected term $\delta T/(2T_0)$ is about $0.6\%$ for a one-sigma fluctuation.

The corresponding energy is $\sigma_E=C\sigma_T=0.733\,\mathrm{meV}$, or about $85\,kT_0$. The mean excitation energy is $31.2\,\mathrm{meV}$, so the relative energy fluctuation is $2.35\%$. That is twice the relative temperature fluctuation, as $E\propto T_e^2$ requires. A single absorbed quantum of $0.73\,\mathrm{meV}$ would heat the electrons by one $\sigma_T$.

Equation~\eqref{vare} can be checked on the island's own levels. If levels are filled independently, each occupation has variance $f(1-f)$, so the variance of $E-\mu N$ is the sum of $\varepsilon^2f(1-f)$. The spacing of the spin-degenerate levels here is $9.1\times10^{-4}\,kT_0$. Summing over them, and taking $C$ from the temperature difference of the summed energy, gives $\sigma_T=0.831$, $1.175$ and $1.662\,\mathrm{mK}$ at $50$, $100$ and $200\,\mathrm{mK}$. These agree with Eq.~\eqref{main}, including its $\sqrt{T_0}$ law.

\subsection*{Cooling and shrinking the island}

At fixed $V$ the absolute fluctuation falls on cooling as $\sqrt{T_0}$, but the relative one grows:
\begin{equation}
\frac{\sigma_T}{T_0}=\sqrt{\frac{k}{C}}=\sqrt{\frac{k}{\gamma VT_0}} .
\end{equation}
It would reach one at $T_0=k/(\gamma V)=13.8\,\mathrm{\mu K}$. The formula has failed before that point. With $d$ the spacing of spin-degenerate levels, $\nu V=2/d$ and thus $C/k=(2\pi^2/3)(kT_0/d)$. Setting $C/k=1$ gives $kT_0/d=3/(2\pi^2)\approx0.15$, where the levels can no longer be treated as a continuum.

The $\sqrt{T_0}$ law belongs to $C\propto T$. If the heat capacity were that of a bulk insulating crystal at low temperature, $C\propto T^3$, the same $\sigma_T^2=kT_0^2/C$ would give $\sigma_T\propto T_0^{-1/2}$, and even the absolute fluctuation would grow on cooling.

\subsection*{The shape of the distribution}

The probability of energy $E$ is the number of states there times $e^{-E/kT_0}$. To leading exponential order the number of states is $e^{S/k}$, with $dS=dE/T_e=\gamma V\,dT_e$, so $S=\gamma VT_e$. The exponent is
\begin{align}
\frac Sk-\frac{E}{kT_0}
&=\frac{\gamma V}{k}\Big(T_e-\frac{T_e^2}{2T_0}\Big)\nonumber\\
&=\frac{\gamma VT_0}{2k}-\frac{\gamma V}{2kT_0}(T_e-T_0)^2 ,
\end{align}
where the second line completes the square. It is quadratic in $T_e$ without any expansion, and its width is again $\sigma_T^2=kT_0/(\gamma V)$. Factors multiplying the exponential add small corrections. A factor $T_e^p$, for instance, moves the peak by about $p\,\sigma_T^2/T_0$, because $p/T_e$ must balance $(T_e-T_0)/\sigma_T^2$. The scale $\sigma_T^2/T_0$ is $13.8\,\mathrm{\mu K}$ here, about $1\%$ of $\sigma_T$.

One model gives the shift of the mean explicitly: spinless electrons, fixed in number, on equally spaced levels of spacing $d$, with a deep Fermi sea. Raise the top electron by $n_1$ levels, the next by $n_2\le n_1$, and so on. Each excited state is then one way of writing $n=n_1+n_2+\dots$ as a sum of positive integers, and has energy $nd$. Grouping equal integers gives $Z=\prod_{m\ge1}(1-e^{-ma})^{-1}$ with $a=d/(kT_0)$, so
\begin{equation}
\langle n\rangle=-\frac{\partial\ln Z}{\partial a}=\sum_{m\ge1}\frac{m}{e^{ma}-1}
\simeq\frac{\pi^2}{6a^2}-\frac1{2a} .
\end{equation}
The first term is the integral over $m$. The second is minus half the summand's value at $m=0$, which is $1/a$, as the trapezoidal rule requires. The leading term corresponds to $T_e=T_0$ and gives $C/k=\pi^2/(3a)$. Since $T_e^2\propto n$,
\begin{equation}
\langle T_e^2\rangle\simeq T_0^2\Big(1-\frac{3a}{\pi^2}\Big)=T_0^2\Big(1-\frac kC\Big)=T_0^2-\sigma_T^2 .
\end{equation}
But $\langle T_e^2\rangle=\langle T_e\rangle^2+\sigma_T^2$, so $\langle T_e\rangle^2\simeq T_0^2-2\sigma_T^2$ and $\langle T_e\rangle-T_0\simeq-\sigma_T^2/T_0$.

Counting these states explicitly for $kT_0/d=60$, where $C/k=197$, gives a variance of $1.005$ times the formula and a mean shift of $-1.004\,\sigma_T^2/T_0$. The weight within one standard deviation is $0.683$, the Gaussian value. For $kT_0/d=30$ the variance ratio is $1.011$: the deviation halves when $C/k$ doubles. Your island has $C/k=7243$. I have not derived the shift coefficient for its two spin species, but the scale stays $\sigma_T^2/T_0$.

\subsection*{Why the conductance drops out}

Suppose the electrons exchange heat with phonons at $T_0$. Take the bulk clean-metal model, in which the phonon density of states goes as $\varepsilon^2$ and the damping rate of a phonon by electrons as $\varepsilon$. With $n(\varepsilon,T)=1/(e^{\varepsilon/kT}-1)$, the emission and absorption rates per unit phonon energy are
\begin{align}
r_{\rm em}&=A\varepsilon^3\,n(\varepsilon,T_e)\,[1+n(\varepsilon,T_0)],\\
r_{\rm abs}&=A\varepsilon^3\,n(\varepsilon,T_0)\,[1+n(\varepsilon,T_e)] .
\end{align}
The Bose factor at $T_e$ describes the supply of electron pairs of states differing by $\varepsilon$. It follows from the identity $f(\epsilon'+\varepsilon)[1-f(\epsilon')]=n(\varepsilon)[f(\epsilon')-f(\epsilon'+\varepsilon)]$. The products $n(\varepsilon,T_e)\,n(\varepsilon,T_0)$ cancel in the difference of rates, so the net power leaving the electrons is
\begin{equation}
P=A\int_0^\infty\varepsilon^4[n(\varepsilon,T_e)-n(\varepsilon,T_0)]\,d\varepsilon
=\Sigma V(T_e^5-T_0^5).
\end{equation}
The fifth power comes from substituting $\varepsilon=kTx$, and $\Sigma$ collects the constants. The conductance is $G=dP/dT_e=5\Sigma VT_0^4$ at $T_e=T_0$.

The events are discrete and independent. Events of energy $\varepsilon$ at rate $r$ have a count variance $rt$ in time $t$, which means a one-sided power noise $2\varepsilon^2r$. At equilibrium both rates equal $A\varepsilon^3n(1+n)$, and their noises add:
\begin{equation}
S_P=4A\int_0^\infty\varepsilon^5n(1+n)\,d\varepsilon .
\end{equation}
Differentiating the Bose function gives $\partial n/\partial T=n(1+n)\,\varepsilon/(kT^2)$, so
\begin{equation}
G=A\int_0^\infty\varepsilon^4\frac{\partial n}{\partial T}\,d\varepsilon
=\frac{A}{kT_0^2}\int_0^\infty\varepsilon^5n(1+n)\,d\varepsilon .
\end{equation}
Comparison yields $S_P=4kT_0^2G$. A better thermal link relaxes the island faster and also shakes it harder.

For small deviations the heat balance is $C\,d(\delta T)/dt=-G\,\delta T+\xi(t)$, where $\xi$ has spectrum $S_P$. A Fourier component obeys $(G+2\pi ifC)\,\delta T_f=\xi_f$. With $\tau=C/G$,
\begin{equation}
S_T(f)=\frac{S_P}{G^2+(2\pi fC)^2}=\frac{4kT_0^2/G}{1+(2\pi f\tau)^2}.
\end{equation}
Since $\int_0^\infty df/[1+(2\pi f\tau)^2]=1/(4\tau)$, the total variance is $kT_0^2/(G\tau)=kT_0^2/C$. The conductance has cancelled. A weakly coupled island has the same variance, spread over lower frequencies.

\subsection*{What the 10 kHz thermometer sees}

Take an ideal low-pass thermometer that passes all frequencies up to $B$ and adds neither noise nor heat. Integrating $S_T$ from $0$ to $B$ gives
\begin{equation}
\sigma_B^2=\frac{4kT_0^2}{G}\,\frac{\arctan(2\pi B\tau)}{2\pi\tau}
=\sigma_T^2\,\frac2\pi\arctan(2\pi B\tau).
\label{band}
\end{equation}
For $B\tau\gg1$ this tends to $\sigma_T^2$. For $B\tau\ll1$ it tends to $4kT_0^2B/G$, which does depend on $G$. Your intuition about coupling therefore applies to a slow measurement, but with the opposite sign: at fixed $B$, the weaker link gives the larger signal.

For a copper-like film take $\Sigma=2\times10^9\,\mathrm{W/(m^3K^5)}$, a rough value. Then
\begin{align}
G&=5\times(2\times10^9)\times10^{-20}\times(0.1)^4=1.0\times10^{-14}\,\mathrm{W/K},\\
\tau&=\frac{1.0\times10^{-19}}{1.0\times10^{-14}}\,\mathrm{s}=10\,\mathrm{\mu s}.
\end{align}
The corner frequency $1/(2\pi\tau)$ is $15.9\,\mathrm{kHz}$, and the low-frequency noise is $\sqrt{4kT_0^2/G}=7.43\,\mathrm{\mu K/\sqrt{Hz}}$. At $B=10\,\mathrm{kHz}$, $2\pi B\tau=0.628$ and $\arctan(0.628)=0.561$, so
\begin{equation}
\sigma_B=1.175\,\mathrm{mK}\times\sqrt{0.637\times0.561}=0.70\,\mathrm{mK}.
\end{equation}
With this coupling and phonons as the only heat path, your thermometer would show about $60\%$ of the full rms value.

These results were tested without linearizing or assuming Gaussian noise. A master equation for the island energy, in steps of $kT_0$ and with phonons of up to $40\,kT_0$ emitted and absorbed one at a time, gives $\sigma_T=1.1753\,\mathrm{mK}$, a low-frequency noise of $7.434\,\mathrm{\mu K/\sqrt{Hz}}$ and $0.7024\,\mathrm{mK}$ in the $10\,\mathrm{kHz}$ band. At the corner frequency its spectrum is $0.4999$ of the low-frequency value; the formula gives one half.

\subsection*{How this compares with a real film}

A film island of $1000\times100\times100\,\mathrm{nm}$ has your volume, and $\gamma=100\,\mathrm{J/(m^3K^2)}$ is a rough value for copper. In a device, phonons need not be the sole heat path. One perfectly matched photon channel carries $\int_0^\infty hf\,n\,df=\pi^2(kT)^2/(6h)$, so its conductance is $\pi^2k^2T_0/(3h)=9.5\times10^{-14}\,\mathrm{W/K}$, over nine times the phonon value. If its far end is also at $T_0$, equilibrium leaves $\sigma_T$ unchanged, but $\tau$ drops to $0.96\,\mathrm{\mu s}$. Equation~\eqref{band} then gives only about $0.23\,\mathrm{mK}$ in the same band. Mismatch reduces this effect. If the far end is at another temperature, or the thermometer heats the island, the state is not an equilibrium one and Eq.~\eqref{main} is not guaranteed.

Extra heat capacity matters if it exchanges energy with the electrons much faster than the bath does. The two then share a common temperature, defined by their total energy, and its variance is $kT_0^2/C$ with $C$ the total heat capacity. One part per million of spin-$\tfrac12$ impurities, with a level splitting that puts them at their heat-capacity maximum, would add $5\%$ to $C$, and the common temperature would fluctuate by $1.15\,\mathrm{mK}$. The energy of the electrons alone would still have the variance of Eq.~\eqref{vare} with their own heat capacity; the difference is the fast exchange with the spins, which a slower thermometer averages out. The lattice would add about $0.07\%$ by a bulk Debye estimate. The elastic modes of a free copper bar of this size, which include soft bending modes, give about $0.35$ to $0.4\%$ instead, still negligible. The bulk estimate is rough, as is the $T^5$ law, because the relevant phonon wavelengths exceed the island's width and thickness. For a sound speed $v$ of roughly $4000\,\mathrm{m/s}$, $hv/(kT_0)$ is about $1900\,\mathrm{nm}$. The phonons that carry most of the heat have energies of several $kT_0$ and hence wavelengths of a few hundred nanometres, still longer than $100\,\mathrm{nm}$. The clean-metal model has a second condition: the electron mean free path must exceed the phonon wavelength divided by $2\pi$, here typically $30$ to $70\,\mathrm{nm}$, from transverse to longitudinal sound. The diffusion constant used below implies a mean free path of only about $20\,\mathrm{nm}$, so the condition is not met, and disorder may change both the exponent and the strength of the coupling. The $T^5$ law serves here as a model, not as a prediction for this film. This uncertainty in the coupling affects $\tau$ and $\sigma_B$, not the equilibrium variance at given $C$.

Two time scales remain. The classical noise treatment needs $\hbar/(kT_0)\ll\tau$, and the ratio is $7.6\times10^{-6}$. For equilibration among the electrons I use the scaling estimate $\hbar E_{\rm Th}^2/[d\,(kT_0)^2]$. Here $E_{\rm Th}=\hbar D/L^2$ is the diffusion energy for length $L=1000\,\mathrm{nm}$, and $D=0.01\,\mathrm{m^2/s}$ is a rough diffusion constant. Without numerical factors it gives about $0.05\,\mathrm{\mu s}$, with $E_{\rm Th}/k=76\,\mathrm{mK}$, but the omitted factors are large. The diffusion modes along the island have energies $\pi^2n^2E_{\rm Th}$, the lowest near $0.75\,\mathrm{K}$, and the rate is proportional to $\sum_{n\ge1}(\pi^2n^2E_{\rm Th})^{-2}=1/(90E_{\rm Th}^2)$. With the remaining factors of the diffusive collision integral the time comes out at roughly $1$ to $3\,\mathrm{\mu s}$. That is only a few times shorter than the phonon value $\tau=10\,\mathrm{\mu s}$, and not shorter than the $0.96\,\mathrm{\mu s}$ found with a matched photon channel, where a single electron temperature is therefore not assured. If equilibration were slower than heat exchange, Eq.~\eqref{vare} would still give the energy variance, but a thermometer would no longer simply read $T_e$. The numerical output below lists the values used here.

\section*{Numbers as computed}
\begin{verbatim}
island: 1000 x 100 x 100 nm, V = 1.000e-20 m^3
gamma = 100 J/(m^3 K^2), bath T = 100 mK
rough coupling Sigma = 2.0e+09 W/(m^3 K^5)
rough diffusion constant = 0.010 m^2/s
rough sound speed = 4000 m/s, Debye temperature = 340 K
rough atomic density = 8.5e+28 1/m^3
heat capacity C = 1.0000e-19 J/K
C/k = 7243.0
thermal energy kT = 0.00862 meV
mean excitation energy = 31.21 meV
sigma_E = 1.1750e-22 J = 0.7334 meV
variance of Te = 1.3806e-06 K^2
sigma_T = 1.1750 mK
sigma_T/T = 1.175 percent
level sum: sigma_T at 50 mK = 0.8309 mK
level sum: sigma_T at 100 mK = 1.1750 mK
level sum: sigma_T at 200 mK = 1.6617 mK
scale of mean shift sigma_T^2/T = 13.81 microkelvin
exact small island, kT/spacing = 30: C/k = 98.70
  variance / formula = 1.0105
  mean shift / (sigma_T^2/T) = -1.0090
  weight within one sigma = 0.6835
exact small island, kT/spacing = 60: C/k = 197.39
  variance / formula = 1.0052
  mean shift / (sigma_T^2/T) = -1.0044
  weight within one sigma = 0.6828
phonon conductance G = 1.0000e-14 W/K
relaxation time tau = 10.000 microseconds
corner frequency = 15.915 kHz
low-frequency noise sqrt(S_T) = 7.431 microkelvin/sqrt(Hz)
seen in a 10 kHz band: 0.7022 mK
phonon jumps: sigma_T = 1.1753 mK
phonon jumps: sqrt(S_T) = 7.434 microkelvin/sqrt(Hz)
phonon jumps: S_T(corner)/S_T(0) = 0.4999
phonon jumps: seen in band = 0.7024 mK
level spacing / kT = 9.084e-04
lattice / electron heat capacity = 6.98e-04
1 ppm spins at Schottky peak / electrons = 5.15 percent
sigma_T with those spins = 1.1458 mK
Thouless energy / k = 76.4 mK
electron-electron time, order of magnitude = 0.05 microseconds
hbar/(kT tau) = 7.6e-06
thermal phonon wavelength h v/(kT) = 1920 nm
one matched photon channel = 9.464e-14 W/K
photon / phonon conductance = 9.46
tau with that channel = 0.956 microseconds
\end{verbatim}
